**First-layer nucleation below bulk saturation**

The program tests the driving force $\Phi=\Delta\mu+w$ and the large-island barrier $4\kappa^2/\Phi$ for a foreign monolayer. Here $\Delta\mu=kT\ln(p/p_e)$ is measured from bulk saturation, $w$ is the wetting gain per atom, and $\kappa$ is the edge energy per edge atom. Sums over all configurations of small lattices assert the coexistence points of bulk and first layer and the filling of one layer before the second. Slab energies assert the wetting identity, and enumeration of connected clusters up to 11 atoms asserts the minimum perimeter. Further assertions cover the loss of the critical nucleus at $\Phi\le0$, hexagonal islands, and the thermal edge energy, which is compared with a transfer matrix. For the illustrative model parameters at 850 K and $p=0.15\,p_e$, the output gives $\Phi=0.111$ eV and a continuum barrier of 0.811 eV. Including all cluster shapes gives 0.787 eV, while the assumed 2% misfit strain and vibrational stiffening together raise the continuum value to 1.086 eV. These barriers belong to the model, not to silver on tungsten: the lateral bond puts the layer's critical temperature at 1975 K, against roughly 1000 K for Ag/W(110), where a matched bond would nearly remove the barrier at the same $\Phi$.

## Numerical verification

```python
# RESULT UNDER TEST: a foreign monolayer has driving force per atom
#   Phi = dmu + w,  dmu = kT ln(p/p_e),  w = psi_s - psi_d,
# and a large square island has nucleation barrier 4 kappa^2 / Phi if Phi > 0.
# psi_s, psi_d: adatom binding to substrate and to deposit (eV)
# eps: lateral bond (eV); kappa = eps/2: edge energy per edge atom (eV)
# p_e: saturation pressure of the bulk deposit; dmu is measured from bulk.
import numpy as np
from collections import Counter
from scipy import constants as const

EV = const.e
T = 850.0
kT = const.k * T / EV
eps, psi_d, psi_s = 0.30, 2.35, 2.60
kappa = eps / 2
w = psi_s - psi_d
p_e = 1.0e-8                 # Torr, rough
ratio = 0.15
site_area = 0.072            # nm^2, rough
layer_height = 0.236         # nm, rough
mass = 107.87 * const.atomic_mass
mu_bulk = -(psi_d + 2 * eps)


def layer_coverages(shape, mu, first_bond, periodic_z=False):
    """Exact Boltzmann average of occupation in each layer."""
    size = int(np.prod(shape))
    codes = np.arange(2**size)[:, None]
    occ = ((codes >> np.arange(size)) & 1).astype(float)
    occ = occ.reshape((-1,) + shape)
    energy = -eps * (occ * np.roll(occ, 1, axis=1)).sum(axis=(1, 2, 3))
    energy -= eps * (occ * np.roll(occ, 1, axis=2)).sum(axis=(1, 2, 3))
    if periodic_z:
        energy -= psi_d * (occ * np.roll(occ, 1, axis=3)).sum(axis=(1, 2, 3))
    else:
        energy -= psi_d * (occ[..., 1:] * occ[..., :-1]).sum(axis=(1, 2, 3))
        energy -= first_bond * occ[..., 0].sum(axis=(1, 2))
    exponent = -(energy - mu * occ.sum(axis=(1, 2, 3))) / kT
    weight = np.exp(exponent - exponent.max())
    weight /= weight.sum()
    return np.tensordot(weight, occ.mean(axis=(1, 2)), axes=(0, 0))


# Coexistence of bulk and of the first layer, from all configurations
bulk_half = layer_coverages((2, 2, 3), mu_bulk, 0.0, True).mean()
mono_half = layer_coverages((3, 3, 1), mu_bulk - w, psi_s)[0]
assert abs(bulk_half - 0.5) < 1e-9
assert abs(mono_half - 0.5) < 1e-9

# Layer filling in a two-layer film
dmu = kT * np.log(ratio)
Phi = dmu + w
film_low = layer_coverages((3, 3, 2), mu_bulk - w - 0.1, psi_s)
film_mid = layer_coverages((3, 3, 2), mu_bulk + dmu, psi_s)
film_high = layer_coverages((3, 3, 2), mu_bulk + 0.1, psi_s)
assert film_low[0] < 0.05
assert film_mid[0] > 0.95 and film_mid[1] < 0.05
assert film_high[1] > 0.95

# Wetting gain from slab surface and interface energies, per site area
vertical_bond = {"SS": 4.0, "DD": psi_d, "SD": psi_s, "DS": psi_s}


def stack_energy(stack, cyclic=False):
    pairs = list(zip(stack, stack[1:]))
    if cyclic:
        pairs.append((stack[-1], stack[0]))
    return -sum(vertical_bond[a + b] for a, b in pairs)


sub, dep = "S" * 6, "D" * 6
e_sub = stack_energy(sub, True)
e_dep = stack_energy(dep, True)
sigma_sub = (stack_energy(sub) - e_sub) / 2
sigma_dep = (stack_energy(dep) - e_dep) / 2
sigma_int = (stack_energy(sub + dep, True) - e_sub - e_dep) / 2
layer_gain = -(stack_energy(sub + "D") - stack_energy(sub) - e_dep / 6)
assert abs(sigma_sub - sigma_dep - sigma_int - layer_gain) < 1e-10
assert abs(layer_gain - w) < 1e-10


def enumerate_clusters(nmax):
    """Count all connected square-lattice clusters by size and bonds."""
    counts = [Counter() for _ in range(nmax + 1)]
    cells = set()

    def extend(untried, seen, bonds):
        while untried:
            x, y = untried.pop()
            near = ((x + 1, y), (x - 1, y), (x, y + 1), (x, y - 1))
            total = bonds + sum(c in cells for c in near)
            size = len(cells) + 1
            counts[size][total] += 1
            if size < nmax:
                new = [c for c in near if c not in seen
                       and (c[1] > 0 or (c[1] == 0 and c[0] >= 0))]
                cells.add((x, y))
                extend(untried + new, seen | set(new), total)
                cells.remove((x, y))

    extend([(0, 0)], {(0, 0)}, 0)
    return counts


NMAX = 11
clusters = enumerate_clusters(NMAX)
assert sum(clusters[4].values()) == 19
for n in range(1, NMAX + 1):
    least_perimeter = 4 * n - 2 * max(clusters[n])
    assert least_perimeter == 2 * int(np.ceil(2 * np.sqrt(n)))


def compact_work(n, drive):
    return -n * drive + eps * np.ceil(2 * np.sqrt(n))


# Continuum barrier against atom-by-atom islands, and its disappearance
sizes = np.arange(1, 200001)
small_drive = eps / 100
discrete_large = compact_work(sizes, small_drive).max()
assert abs(discrete_large / (4 * kappa**2 / small_drive) - 1) < 0.02
for drive in (0.0, -0.05):
    assert np.all(np.diff(compact_work(sizes, drive)) >= -1e-9)
assert compact_work(sizes, 0.002)[-1] < 0

# Hexagonal islands on a triangular lattice, explicit bond counting
hex_work = []
hex_drive = kappa / 12
for k in range(1, 21):
    island = {(i, j) for i in range(-k, k + 1) for j in range(-k, k + 1)
              if abs(i + j) <= k}
    bonds = sum((i + a, j + b) in island for i, j in island
                for a, b in ((1, 0), (0, 1), (1, -1)))
    missing = 6 * len(island) - 2 * bonds
    # each edge atom of a long close-packed edge lacks two bonds
    hex_work.append(-len(island) * hex_drive + kappa * missing / 2)
assert abs(max(hex_work) / (3 * kappa**2 / hex_drive) - 1) < 0.01

# Thermal edge tension against a transfer matrix with a forced wall
K = eps / (4 * kT)
kappa_T = eps / 2 + kT * np.log(np.tanh(K))
L = 8
spins = 2 * ((np.arange(2**L)[:, None] >> np.arange(L)) & 1) - 1


def largest_eigenvalue(closing_sign):
    ring = (spins[:, :-1] * spins[:, 1:]).sum(axis=1)
    ring = ring + closing_sign * spins[:, -1] * spins[:, 0]
    matrix = np.exp(K * (spins @ spins.T)
                    + K / 2 * (ring[:, None] + ring[None, :]))
    return np.linalg.eigvalsh(matrix)[-1]


wall = kT * np.log(largest_eigenvalue(1) / largest_eigenvalue(-1))
assert abs(wall - kappa_T) < 1e-4 * kappa
T_critical = eps * EV / (2 * const.k * np.arcsinh(1.0))
K_c = eps * EV / (4 * const.k * T_critical)
assert abs(2 * K_c + np.log(np.tanh(K_c))) < 1e-12

# Worked example, including all shapes of small clusters
barrier = 4 * kappa**2 / Phi
n_star = (2 * kappa / Phi)**2
discrete_barrier = compact_work(sizes, Phi).max()
discrete_size = sizes[compact_work(sizes, Phi).argmax()]
free_work = np.array([
    -n * (Phi - 2 * eps)
    - kT * np.log(sum(g * np.exp(b * eps / kT)
                      for b, g in clusters[n].items()))
    for n in range(1, NMAX + 1)])
peak = int(free_work.argmax())
assert 0 < peak < NMAX - 1
assert abs(free_work[peak] - barrier) < kT
sites_um2 = 1e6 / site_area
density = sites_um2 * np.exp(-free_work[peak] / kT)
adatoms = np.exp((Phi - 2 * eps) / kT)
pressure_pa = ratio * p_e * const.torr
flux = pressure_pa / np.sqrt(2 * np.pi * mass * const.k * T)
site_rate = flux * site_area * 1e-18
modulus, misfit, stiffening = 170e9, 0.02, 1.10
strain = modulus * misfit**2 * site_area * layer_height * 1e-27 / EV
vibration = 3 * kT * np.log(stiffening)

print(f"Temperature: {T:.0f} K; kT: {kT:.4f} eV")
print(f"Binding to substrate psi_s: {psi_s:.2f} eV")
print(f"Binding to deposit psi_d: {psi_d:.2f} eV")
print(f"Lateral bond eps: {eps:.2f} eV; edge kappa: {kappa:.2f} eV")
print(f"Wetting gain w: {w:.3f} eV")
print(f"Bulk saturation pressure (rough): {p_e:.1e} Torr")
print(f"First-layer coexistence p/p_e: {np.exp(-w/kT):.4f}")
print(f"First-layer coexistence p: {p_e*np.exp(-w/kT):.2e} Torr")
print(f"Working pressure: {ratio*p_e:.2e} Torr; p/p_e: {ratio:.2f}")
print(f"dmu: {dmu:.4f} eV; total drive Phi: {Phi:.4f} eV")
print(f"Continuum critical size: {n_star:.2f} atoms")
print(f"Continuum barrier: {barrier:.3f} eV = {barrier/kT:.2f} kT")
print("Continuum barrier against pressure (straight edges, no thermal softening; unreliable for few-atom nuclei):")
for r in (0.02, 0.05, 0.10, 0.15, 0.30, 1.00):
    d = kT * np.log(r) + w
    result = f"{4*kappa**2/d:.3f} eV" if d > 0 else "no critical nucleus"
    print(f"  p/p_e {r:.2f}: Phi {d:+.4f} eV, {result}")
print(f"3x3 film coverage, layer 1: {film_mid[0]:.5f}")
print(f"3x3 film coverage, layer 2: {film_mid[1]:.2e}")
print(f"Compact discrete barrier: {discrete_barrier:.3f} eV")
print(f"Compact discrete critical size: {discrete_size} atoms")
print(f"Barrier with all shapes: {free_work[peak]:.3f} eV")
print(f"Critical size with all shapes: {peak+1} atoms")
print("Cluster free energy with all shapes:")
for n in (1, 3, 5, 7, 9, 11):
    print(f"  n = {n}: {free_work[n-1]:.3f} eV")
print(f"Site area (rough): {site_area:.3f} nm^2")
print(f"Critical clusters: {density:.1f} per um^2")
print(f"Dilute adatom coverage (bulk-like vibrations assumed): {adatoms:.2e}")
print(f"Supply rate at unit sticking: {site_rate:.2e} layers/s")
print(f"Time to supply one layer: {1/site_rate/3600:.2f} h")
print(f"Adatom residence time (bulk-like vibrations assumed): {adatoms/site_rate:.1f} s")
print(f"Hexagonal-island barrier at the same kappa (not the same lateral binding): {3*kappa**2/Phi:.3f} eV")
print(f"Thermal edge kappa(T): {kappa_T:.4f} eV")
print(f"Transfer-matrix edge: {wall:.4f} eV")
print(f"Model critical temperature: {T_critical:.0f} K")
print(f"Rough biaxial modulus: {modulus/1e9:.0f} GPa")
print(f"Rough layer height: {layer_height:.3f} nm")
print(f"Strain cost at {100*misfit:.0f}% misfit: {strain:.4f} eV")
print(f"  barrier with strain: {4*kappa**2/(Phi-strain):.3f} eV")
print(f"Cost of {100*(stiffening-1):.0f}% stiffening: {vibration:.4f} eV")
print(f"  barrier with stiffening: {4*kappa**2/(Phi-vibration):.3f} eV")
both = Phi - strain - vibration
print(f"  barrier with both: {4*kappa**2/both:.3f} eV")
print("OK")
```

Output:

```
Temperature: 850 K; kT: 0.0732 eV
Binding to substrate psi_s: 2.60 eV
Binding to deposit psi_d: 2.35 eV
Lateral bond eps: 0.30 eV; edge kappa: 0.15 eV
Wetting gain w: 0.250 eV
Bulk saturation pressure (rough): 1.0e-08 Torr
First-layer coexistence p/p_e: 0.0329
First-layer coexistence p: 3.29e-10 Torr
Working pressure: 1.50e-09 Torr; p/p_e: 0.15
dmu: -0.1390 eV; total drive Phi: 0.1110 eV
Continuum critical size: 7.30 atoms
Continuum barrier: 0.811 eV = 11.07 kT
Continuum barrier against pressure (straight edges, no thermal softening; unreliable for few-atom nuclei):
  p/p_e 0.02: Phi -0.0365 eV, no critical nucleus
  p/p_e 0.05: Phi +0.0306 eV, 2.944 eV
  p/p_e 0.10: Phi +0.0813 eV, 1.106 eV
  p/p_e 0.15: Phi +0.1110 eV, 0.811 eV
  p/p_e 0.30: Phi +0.1618 eV, 0.556 eV
  p/p_e 1.00: Phi +0.2500 eV, 0.360 eV
3x3 film coverage, layer 1: 0.99994
3x3 film coverage, layer 2: 4.20e-05
Compact discrete barrier: 1.023 eV
Compact discrete critical size: 7 atoms
Barrier with all shapes: 0.787 eV
Critical size with all shapes: 7 atoms
Cluster free energy with all shapes:
  n = 1: 0.489 eV
  n = 3: 0.736 eV
  n = 5: 0.785 eV
  n = 7: 0.787 eV
  n = 9: 0.737 eV
  n = 11: 0.686 eV
Site area (rough): 0.072 nm^2
Critical clusters: 299.2 per um^2
Dilute adatom coverage (bulk-like vibrations assumed): 1.26e-03
Supply rate at unit sticking: 1.25e-04 layers/s
Time to supply one layer: 2.22 h
Adatom residence time (bulk-like vibrations assumed): 10.1 s
Hexagonal-island barrier at the same kappa (not the same lateral binding): 0.608 eV
Thermal edge kappa(T): 0.1310 eV
Transfer-matrix edge: 0.1310 eV
Model critical temperature: 1975 K
Rough biaxial modulus: 170 GPa
Rough layer height: 0.236 nm
Strain cost at 2% misfit: 0.0072 eV
  barrier with strain: 0.867 eV
Cost of 10% stiffening: 0.0209 eV
  barrier with stiffening: 0.999 eV
  barrier with both: 1.086 eV
OK
```
